# Mean-field spin polarisation of an adsorbate at a wide-band electrode: a program that tests the result

```python
"""
Result under test: in mean-field theory a half-filled symmetric adsorbate level
at a wide-band electrode is spin polarised if and only if U > pi * Delta.
U      Coulomb repulsion in the adsorbate orbital (eV)
Delta  half-width at half maximum of the adsorbate level (eV)
m      n_up - n_down, the spin polarisation; Fermi energy is zero
Symmetric point: bare level at -U/2. lambda: solvent reorganisation energy.
Independent road: diagonalisation of an orbital coupled to discrete levels.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, identity, kron
from scipy.sparse.linalg import eigsh

pi = np.pi


def wide_bath(delta, count, scale):
    """Odd number of levels on a tangent mesh, constant hybridisation."""
    angle = pi * (np.arange(count) - (count - 1) / 2) / count
    energies = scale * np.tan(angle)
    couplings = np.sqrt(delta * scale / (count * np.cos(angle) ** 2))
    return energies, couplings


def diagonalise(level, energies, couplings):
    """Orbital occupation and energy of one spin, levels filled to E_F."""
    matrix = np.diag(np.concatenate(([level], energies)))
    matrix[0, 1:] = couplings
    matrix[1:, 0] = couplings
    values, vectors = np.linalg.eigh(matrix)
    filled = (len(energies) + 1) // 2
    return np.sum(vectors[0, :filled] ** 2), np.sum(values[:filled])


def mean_field(repulsion, bath, start_down=0.05, cycles=40):
    """Self-consistent occupations and total energy at the symmetric point."""
    down = start_down
    for _ in range(cycles):
        up, energy_up = diagonalise(repulsion * (down - 0.5), *bath)
        down, energy_down = diagonalise(repulsion * (up - 0.5), *bath)
    return up, down, energy_up + energy_down - repulsion * up * down


def polarisation(ratio):
    """Positive root m for ratio = U / (pi Delta) > 1."""
    root = brentq(lambda y: np.sin(y) - ratio * y * np.cos(y),
                  1e-4, pi / 2 - 1e-10)
    return 2 * root / pi


def exact_cluster(repulsion, bath):
    """Many-electron ground state, half filled, equal spin numbers."""
    energies, couplings = bath
    sites = len(energies) + 1
    configs = list(combinations(range(sites), sites // 2))
    index = {c: i for i, c in enumerate(configs)}
    onsite = np.concatenate(([-repulsion / 2], energies))
    one_spin = np.zeros((len(configs), len(configs)))
    for c, i in index.items():
        one_spin[i, i] = sum(onsite[s] for s in c)
        if 0 in c:
            for k in range(1, sites):
                if k not in c:
                    j = index[tuple(sorted(c[1:] + (k,)))]
                    sign = (-1) ** sum(0 < s < k for s in c)
                    one_spin[i, j] = one_spin[j, i] = sign * couplings[k - 1]
    present = np.array([float(0 in c) for c in configs])
    eye = identity(len(configs), format="csr")
    hop = csr_matrix(one_spin)
    number = csr_matrix(np.diag(present))
    hamiltonian = (kron(hop, eye) + kron(eye, hop)
                   + repulsion * kron(number, number)).tocsr()
    start = np.random.default_rng(1).normal(size=hamiltonian.shape[0])
    values, vectors = eigsh(hamiltonian, k=2, which="SA", v0=start)
    order = np.argsort(values)
    weight = vectors[:, order[0]].reshape(len(configs), -1) ** 2
    difference = present[:, None] - present[None, :]
    return (values[order[0]], values[order[1]] - values[order[0]],
            np.sum(weight * difference), np.sum(weight * difference ** 2))


# Example parameters: round values chosen for illustration
U = 4.0
delta_contact, z_contact, decay = 2.0, 2.5, 0.6
z_example = 3.0
temperature = 298.15
half_band = 5.0
solvent = 1.0
kT = const.k * temperature / const.e
hartree = const.physical_constants["Hartree energy in eV"][0]


def width(z):
    return delta_contact * np.exp(-(z - z_contact) / decay)


delta_critical = U / pi
z_onset = z_contact + decay * np.log(delta_contact / delta_critical)
delta = width(z_example)
ratio = U / (pi * delta)
m = polarisation(ratio)
gain = 2 * delta / pi * np.log(np.cos(pi * m / 2)) + U * m ** 2 / 4

# Occupation law and threshold from discrete-level diagonalisation
bath = wide_bath(delta, 201, 0.2 * delta)
for level in (-1.5, -0.4, 0.7, 2.0):
    law = 0.5 - np.arctan(level / delta) / pi
    assert abs(diagonalise(level, *bath)[0] - law) < 0.002
step = 0.02 * delta
slope = (diagonalise(-step, *bath)[0] - diagonalise(step, *bath)[0]) / (2 * step)
threshold_numeric = 1 / slope
assert abs(threshold_numeric / (pi * delta) - 1) < 0.003

# Self-consistent solutions below and above the threshold
up, down, _ = mean_field(0.8 * pi * delta, bath)
m_below = up - down
assert abs(m_below) < 1e-5
up, down, _ = mean_field(1.1 * pi * delta, bath)
m_above = up - down
assert abs(m_above - polarisation(1.1)) < 0.006
up, down, energy_polarised = mean_field(U, bath)
m_numeric = up - down
total_numeric = up + down
energy_plain = mean_field(U, bath, 0.5, 1)[2]
gain_numeric = energy_plain - energy_polarised
assert abs(m_numeric - m) < 0.005
assert abs(total_numeric - 1) < 1e-5
assert gain > 0 and abs(gain_numeric - gain) < 0.002

# Square-root growth just above onset
m_near = polarisation(1.01)
m_root_law = 2 / pi * np.sqrt(3 * 0.01)
assert abs(m_root_law / m_near - 1) < 0.01

# Level offset at which the moment is lost, against nonlinear iteration
n_edge = np.arcsin(np.sqrt(pi * delta / U)) / pi
offset_edge = delta / np.tan(pi * n_edge) + U * (0.5 - n_edge)


def iterate_offset(offset):
    n_down = 0.01
    for _ in range(10000):
        n_up = 0.5 - np.arctan((offset + U * (n_down - 0.5)) / delta) / pi
        n_down = 0.5 - np.arctan((offset + U * (n_up - 0.5)) / delta) / pi
    return abs(n_up - n_down)


m_inside = iterate_offset(0.98 * offset_edge)
m_outside = iterate_offset(1.02 * offset_edge)
assert m_inside > 0.03 and m_outside < 1e-6

# Temperature: thermal average of the level density at the critical width
def thermal_integrand(x):
    lorentz = 1 / (1 + (x * kT / delta_critical) ** 2)
    return lorentz / (4 * np.cosh(x / 2) ** 2)


thermal_factor = quad(thermal_integrand, -40, 40, epsabs=1e-11, limit=200)[0]
thermal_law = 1 - pi ** 2 / 3 * (kT / delta_critical) ** 2
assert abs(thermal_factor - thermal_law) < 2e-5

# Flat band of finite width: imaginary-axis integral against diagonalisation
def band_integrand(w):
    hybrid = 2 * delta_critical / pi * np.arctan2(half_band, w)
    return 1 / (pi * (w + hybrid) ** 2)


response = quad(band_integrand, 0, np.inf, limit=200)[0]
threshold_band = 1 / response
count = 601
spacing = 2 * half_band / count
flat_levels = (np.arange(count) - (count - 1) / 2) * spacing
flat_bath = (flat_levels, np.full(count, np.sqrt(delta_critical * spacing / pi)))
step = 0.02 * delta_critical
slope = (diagonalise(-step, *flat_bath)[0]
         - diagonalise(step, *flat_bath)[0]) / (2 * step)
threshold_band_numeric = 1 / slope
assert abs(threshold_band_numeric / threshold_band - 1) < 0.008

# Image screening: energy of one unit charge from the integrated image force
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e10
image_work = quad(lambda x: coulomb / (4 * x ** 2), z_contact, np.inf)[0]
assert abs(image_work - coulomb / (4 * z_contact)) < 1e-7


def screened_U(z):
    return U + coulomb / 2 * (1 / z_contact - 1 / z)


z_onset_image = brentq(lambda z: screened_U(z) - pi * width(z), 2.5, 3.0)

# Relaxed solvent: full two-spin energy surface keeps the same spin solution
grid = np.linspace(-0.495, 0.495, 397)
a, b = np.meshgrid(grid, grid, indexing="ij")
cost = -delta / pi * (np.log(np.cos(pi * a)) + np.log(np.cos(pi * b)))
surface = cost + U * a * b - solvent * (a + b) ** 2
place = np.unravel_index(np.argmin(surface), surface.shape)
m_solvent = abs(a[place] - b[place])
charge_solvent = a[place] + b[place]
assert abs(m_solvent - m) < 0.006 and abs(charge_solvent) < 0.003

# Frozen solvent: thermal spread of the level and shift left by a solvated ion
norm = quad(lambda q: np.exp(-solvent * q * q / kT), -2, 2, points=[0])[0]
second = quad(lambda q: (2 * solvent * q) ** 2 * np.exp(-solvent * q * q / kT),
              -2, 2, points=[0])[0]
level_noise = np.sqrt(second / norm)
assert abs(level_noise - np.sqrt(2 * solvent * kT)) < 1e-6
ion_shift = 2 * solvent

# Quantum fluctuations left out by mean field, on small clusters
clusters = {}
for size in (5, 7):
    small = wide_bath(delta, size, delta)
    energy, gap, moment, square = exact_cluster(U, small)
    up, down, energy_mf = mean_field(U, small, cycles=150)
    assert abs(up - down) > 0.1
    assert abs(moment) < 1e-6 and gap > 1e-3
    assert energy < energy_mf
    clusters[size] = (up - down, moment, square, energy_mf - energy, gap)
squares = [exact_cluster(r * pi * delta, wide_bath(delta, 7, delta))[3]
           for r in (0.5, 1.0, 1.5)]
assert 0.5 < squares[0] < squares[1] < squares[2] < 1

print(f"Repulsion U: {U:.2f} eV")
print(f"Half-width at contact: {delta_contact:.2f} eV")
print(f"Contact distance: {z_contact:.2f} angstrom")
print(f"Decay length of half-width: {decay:.2f} angstrom")
print(f"Critical half-width U/pi: {delta_critical:.4f} eV")
print(f"Critical half-width: {delta_critical / hartree:.5f} hartree")
print(f"Onset distance: {z_onset:.3f} angstrom")
print(f"Example distance: {z_example:.2f} angstrom")
print(f"Half-width there: {delta:.4f} eV")
print(f"Threshold pi*Delta there: {pi * delta:.4f} eV")
print(f"Threshold from diagonalisation: {threshold_numeric:.4f} eV")
print(f"U/(pi*Delta) there: {ratio:.4f} (no unit)")
print(f"Polarisation m, formula: {m:.4f} electrons")
print(f"Polarisation m, diagonalisation: {m_numeric:.4f} electrons")
print(f"Total occupation, diagonalisation: {total_numeric:.5f} electrons")
print(f"Energy gain, formula: {gain:.4f} eV")
print(f"Energy gain, diagonalisation: {gain_numeric:.4f} eV")
print(f"abs(m) at U = 0.8 pi*Delta: {abs(m_below):.1e} electrons")
print(f"m at U = 1.1 pi*Delta, diagonalisation: {m_above:.4f} electrons")
print(f"m at U = 1.1 pi*Delta, formula: {polarisation(1.1):.4f} electrons")
print(f"m at U = 1.01 pi*Delta: {m_near:.4f} electrons")
print(f"Same, square-root law: {m_root_law:.4f} electrons")
print(f"Occupation per spin at offset limit: {n_edge:.4f} electrons")
print(f"Level offset limit, plus or minus: {offset_edge:.3f} eV")
print(f"m at 0.98 of offset limit: {m_inside:.4f} electrons")
print(f"m at 1.02 of offset limit: {m_outside:.1e} electrons")
print(f"Temperature: {temperature:.2f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Thermal response factor: {thermal_factor:.6f} (no unit)")
print(f"Half-bandwidth in band test: {half_band:.2f} eV")
print(f"Threshold U, finite band, critical width: {threshold_band:.3f} eV")
print(f"Same, diagonalisation: {threshold_band_numeric:.3f} eV")
print(f"U at 3 angstrom with image change: {screened_U(z_example):.3f} eV")
print(f"Onset distance with image change: {z_onset_image:.3f} angstrom")
print(f"Solvent reorganisation energy: {solvent:.2f} eV")
print(f"m with relaxed solvent, grid: {m_solvent:.4f} electrons")
print(f"Thermal level spread from solvent: {level_noise:.3f} eV")
print(f"Level shift in frozen ion solvation: {ion_shift:.2f} eV")
for size, data in clusters.items():
    print(f"{size} levels: mean-field m {data[0]:.4f} electrons")
    print(f"{size} levels: exact abs(m) {abs(data[1]):.1e} electrons")
    print(f"{size} levels: exact mean m squared {data[2]:.4f} (no unit)")
    print(f"{size} levels: missed correlation energy {data[3]:.4f} eV")
    print(f"{size} levels: exact first excitation {data[4]:.4f} eV")
shift = clusters[7][3] - clusters[5][3]
print(f"Correlation energy shift, 5 to 7 levels: {shift:.4f} eV")
for r, value in zip((0.5, 1.0, 1.5), squares):
    print(f"Exact mean m squared at U = {r} pi*Delta: {value:.4f} (no unit)")
print("all tests passed")
```

Printed output:

```
Repulsion U: 4.00 eV
Half-width at contact: 2.00 eV
Contact distance: 2.50 angstrom
Decay length of half-width: 0.60 angstrom
Critical half-width U/pi: 1.2732 eV
Critical half-width: 0.04679 hartree
Onset distance: 2.771 angstrom
Example distance: 3.00 angstrom
Half-width there: 0.8692 eV
Threshold pi*Delta there: 2.7307 eV
Threshold from diagonalisation: 2.7324 eV
U/(pi*Delta) there: 1.4648 (no unit)
Polarisation m, formula: 0.6019 electrons
Polarisation m, diagonalisation: 0.6023 electrons
Total occupation, diagonalisation: 1.00000 electrons
Energy gain, formula: 0.0660 eV
Energy gain, diagonalisation: 0.0660 eV
abs(m) at U = 0.8 pi*Delta: 9.5e-09 electrons
m at U = 1.1 pi*Delta, diagonalisation: 0.3290 electrons
m at U = 1.1 pi*Delta, formula: 0.3295 electrons
m at U = 1.01 pi*Delta: 0.1096 electrons
Same, square-root law: 0.1103 electrons
Occupation per spin at offset limit: 0.3095 electrons
Level offset limit, plus or minus: 1.355 eV
m at 0.98 of offset limit: 0.1319 electrons
m at 1.02 of offset limit: 4.6e-15 electrons
Temperature: 298.15 K
Thermal energy kT: 0.02569 eV
Thermal response factor: 0.998668 (no unit)
Half-bandwidth in band test: 5.00 eV
Threshold U, finite band, critical width: 3.507 eV
Same, diagonalisation: 3.520 eV
U at 3 angstrom with image change: 4.480 eV
Onset distance with image change: 2.735 angstrom
Solvent reorganisation energy: 1.00 eV
m with relaxed solvent, grid: 0.6000 electrons
Thermal level spread from solvent: 0.227 eV
Level shift in frozen ion solvation: 2.00 eV
5 levels: mean-field m 0.5475 electrons
5 levels: exact abs(m) 1.9e-15 electrons
5 levels: exact mean m squared 0.7112 (no unit)
5 levels: missed correlation energy 0.1846 eV
5 levels: exact first excitation 0.3310 eV
7 levels: mean-field m 0.5591 electrons
7 levels: exact abs(m) 3.7e-15 electrons
7 levels: exact mean m squared 0.7066 (no unit)
7 levels: missed correlation energy 0.1739 eV
7 levels: exact first excitation 0.2582 eV
Correlation energy shift, 5 to 7 levels: -0.0107 eV
Exact mean m squared at U = 0.5 pi*Delta: 0.5761 (no unit)
Exact mean m squared at U = 1.0 pi*Delta: 0.6475 (no unit)
Exact mean m squared at U = 1.5 pi*Delta: 0.7107 (no unit)
all tests passed
```
